**Hydrogen at fixed chemical potential: exact integer charge and semilocal fractional charge**

With E(N) the energy at mean electron number N and mu the chemical potential relative to vacuum, the exact atom minimises E(N) − mu N at N = 1 for −I < mu < −A, where I is the ionisation energy and A the affinity. The program computes the two-electron energy with a correlated variational basis and asserts that it lies slightly below a full configuration-interaction value in a Gaussian basis. It asserts that the lowest ensemble energy is piecewise linear, and that Hartree-Fock is straight at half occupation. For PBE it asserts that the slope of E(N) equals the frontier eigenvalue at N = 0.6, and that this eigenvalue matches mu to within 0.05 eV at each fractional minimum found. It also asserts that the sampled alternative ways of sharing charge between the spins cost energy. The output gives an exact plateau 12.85 eV wide, against 5.08 eV for PBE and 3.85 eV for LDA. At mu = −10 eV the exact atom holds one electron, while PBE holds 0.80 and gains 0.24 eV over its own N = 1 state. Coupling to a real electrode is not included.

## Check in Python

```python
"""Hydrogen atom at fixed electron chemical potential mu (vacuum level = 0).

Result under test: the exact atom minimises E(N) - mu*N at N = 1 for
-I < mu < -A, where I = E(0)-E(1) and A = E(1)-E(2). LDA and PBE
have a curved E(N), a narrower plateau at N = 1, and fractional minima where
the frontier eigenvalue equals mu.
Symbols: N mean electron number; up, down occupations of the two spin 1s
orbitals; J Hartree self-energy of 1s; C local-exchange constant of 1s.
Internal energies are in hartree; printed energies are in eV.
"""
from math import factorial, log, pi
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import linprog, minimize_scalar
from scipy.special import logsumexp
from pyscf import ao2mo, dft, fci, gto, lib, scf

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]


# ---------- exact integer energies ----------
def hylleraas_energy(order, k, charge=1):
    """Two-electron energy; basis s^l u^n t^p exp(-k s), p even,
    s = r1+r2, t = r1-r2, u = r12."""
    def integral(a, b, c):  # powers of s, u, t over 0 < t < u < s
        total = a + b + c + 2
        return factorial(total) / ((c + 1) * (b + c + 2) * (2*k)**(total + 1))

    def w(a, b, c):
        return integral(a+2, b+1, c) - integral(a, b+1, c+2)

    def x(a, b, c):
        return integral(a+1, b+2, c) - integral(a+1, b, c+2)

    def y(a, b, c):
        return integral(a+2, b, c+1) - integral(a, b+2, c+1)

    terms = [(l, n, p) for l in range(order+1) for n in range(order+1-l)
             for p in range(0, order+1-l-n, 2)]
    size = len(terms)
    ham, ovl = np.zeros((size, size)), np.zeros((size, size))
    for i, (l1, n1, p1) in enumerate(terms):
        for j, (l2, n2, p2) in enumerate(terms[:i+1]):
            a, b, c = l1+l2, n1+n2, p1+p2
            kinetic = k*k*w(a, b, c)
            if l1*l2:
                kinetic += l1*l2*w(a-2, b, c)
            if a:
                kinetic -= k*a*w(a-1, b, c)
            if n1*n2:
                kinetic += n1*n2*w(a, b-2, c)
            if p1*p2:
                kinetic += p1*p2*w(a, b, c-2)
            if l1*n2 + n1*l2:
                kinetic += (l1*n2 + n1*l2)*x(a-1, b-1, c)
            if b:
                kinetic -= k*b*x(a, b-1, c)
            if p1*n2 + n1*p2:
                kinetic += (p1*n2 + n1*p2)*y(a, b-1, c-1)
            potential = (integral(a+2, b, c) - integral(a, b, c+2)
                         - 4*charge*integral(a+1, b+1, c))
            ham[i, j] = ham[j, i] = kinetic + potential
            ovl[i, j] = ovl[j, i] = w(a, b, c)
    scale = 1/np.sqrt(np.diag(ovl))
    ham, ovl = ham*np.outer(scale, scale), ovl*np.outer(scale, scale)
    values, vectors = np.linalg.eigh(ovl)
    keep = values > 1e-10  # drops numerically dependent combinations
    trans = vectors[:, keep]/np.sqrt(values[keep])
    return np.linalg.eigvalsh(trans.T @ ham @ trans)[0]


def best_hylleraas(order):
    return min(hylleraas_energy(order, k) for k in (0.5, 0.6, 0.7, 0.8, 0.9))


def fci_energy(basis, nelec):
    mol = gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0)
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    orb = eigh(hcore, mol.intor("int1e_ovlp"))[1]
    eri = ao2mo.kernel(mol, orb)
    return fci.direct_spin1.kernel(orb.T @ hcore @ orb, eri, orb.shape[1],
                                   nelec, conv_tol=1e-10, max_cycle=200)[0]


E1 = -0.5
E2_small, E2 = best_hylleraas(5), best_hylleraas(6)
E2_fci = fci_energy("aug-cc-pvqz", (1, 1))
assert abs(E2 - E2_small) < 1e-4
assert 0 < E2_fci - E2 < 2e-3          # variational Gaussian value lies above
assert 2*E1 < E2 < E1                  # gives I > A > 0
E2_tz, E3_tz = (fci_energy("aug-cc-pvtz", ne) for ne in ((1, 1), (2, 1)))
assert E3_tz > E2_tz                   # third electron is not bound
I, A = -E1, E1 - E2

# kinetic identity behind the bound on the number of electrons
r = sp.symbols("r", positive=True)
psi = (1 - 2*r)*sp.exp(-r)
left = sp.integrate(sp.expand(-r*psi*sp.diff(r**2*sp.diff(psi, r), r)),
                    (r, 0, sp.oo))
right = sp.integrate(sp.expand(r*sp.diff(r*psi, r)**2), (r, 0, sp.oo))
assert sp.simplify(left - right) == 0 and right > 0

# lowest ensemble energy at given mean number, against straight segments
levels = np.array([0, E1, E2, E2, E2])
for number in (0.3, 0.5, 1.0, 1.6):
    hull = linprog(levels, A_eq=[np.ones(5), np.arange(5)],
                   b_eq=[1, number], bounds=(0, 1))
    segment = -I*min(number, 1) - A*max(number - 1, 0)
    assert hull.success and abs(hull.fun - segment) < 1e-8

# finite temperature: number = kT * slope of the log grand partition function
kT = const.k*300/const.e/EV


def log_partition(mu):
    return logsumexp([0, log(2) + (mu - E1)/kT, (2*mu - E2)/kT])


def thermal_number(mu):
    step = 1e-3*kT
    return kT*(log_partition(mu+step) - log_partition(mu-step))/(2*step)


N_at_I, N_at_A = thermal_number(-I), thermal_number(-A)
assert abs(N_at_I - 2/3) < 1e-4 and abs(N_at_A - 4/3) < 1e-4
assert abs(thermal_number(-10/EV) - 1) < 1e-6

# ---------- frozen 1s orbital with local exchange ----------
J = quad(lambda q: 0.5*4*q*q*np.exp(-2*q)
         * (1/q - (1 + 1/q)*np.exp(-2*q)), 0, 40)[0]
C = 0.75*(6/pi)**(1/3)*27/(64*pi**(1/3))
nodes, weights = np.polynomial.legendre.leggauss(200)
radius, weights = 12.5*(nodes + 1), 12.5*weights


def frozen_exchange(f):
    dens = f*np.exp(-2*radius)/pi
    exc = dft.libxc.eval_xc("lda,", (dens, np.zeros_like(dens)), spin=1)[0]
    return np.sum(weights*4*pi*radius**2*dens*exc)


assert abs(J - 5/16) < 1e-7
for f in (0.2, 0.7, 1.0):
    assert abs(frozen_exchange(f) + C*f**(4/3)) < 1e-5
frozen_on = (C/(3*J))**1.5
search = minimize_scalar(lambda f: -0.5 + J*f + frozen_exchange(f)/f,
                         bounds=(0.02, 0.9), method="bounded")
assert abs(search.x - frozen_on) < 2e-3


# ---------- self-consistent fractional occupations ----------
def make_solver(xc, lowest=0.01, ratio=2.2, count=16, radial=100):
    shells = [[0, [lowest*ratio**i, 1.0]] for i in range(count)]
    mol = gto.M(atom="H 0 0 0", basis={"H": shells}, spin=1, verbose=0)
    if xc == "hf":
        # the class itself: scf.UHF would return a bare one-electron solver
        mf = scf.uhf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = xc
        mf.grids.atom_grid = (radial, 6)  # all densities are spherical
        mf.grids.prune = None
        mf.small_rho_cutoff = 0
    mf.chkfile = None
    mf.conv_tol, mf.max_cycle = 1e-9, 200
    orb = eigh(mf.get_hcore(), mf.get_ovlp())[1][:, 0]
    core = np.outer(orb, orb)

    def solve(up, down=0.0):
        """Total energy and the two lowest spin eigenvalues."""
        occ = np.zeros((2, count))
        occ[0, 0], occ[1, 0] = up, down
        mf.get_occ = lambda *args, **kwargs: occ.copy()
        mf.kernel(dm0=np.array([up*core, down*core]))
        assert mf.converged, (xc, up, down)
        return mf.e_tot, mf.mo_energy[0][0], mf.mo_energy[1][0]
    return solve


class Curve:
    """E(N) for 0 < N < 1.7. On each branch the energy change per added
    charge f is splined in f^(1/3); multiplying by f then makes the energy
    change vanish at f = 0. Just above N = 1 the PBE spline is not reliable
    at very small f, where correlation adds a term close to f^(2/3)."""
    def __init__(self, solve):
        low = np.linspace(0, 1, 21)[1:]
        high = np.linspace(0, 0.7**(1/3), 15)[1:]
        runs = [solve(v**3) for v in low]
        self.low_f = low**3
        self.low_eps = np.array([run[1] for run in runs])
        self.E_one, self.eps_one = runs[-1][:2]
        e_low = np.array([run[0] for run in runs])
        e_high = np.array([solve(1.0, v**3)[0] for v in high])
        fine_low = np.linspace(0, 1, 10001)
        fine_high = np.linspace(0, high[-1], 10001)
        f_low, f_high = fine_low**3, fine_high**3
        chord_low = CubicSpline(low, e_low/low**3)(fine_low)
        chord_high = CubicSpline(high, (e_high - self.E_one)/high**3)(
            fine_high)
        self.N = np.concatenate([f_low, 1 + f_high[1:]])
        self.E = np.concatenate([f_low*chord_low,
                                 self.E_one + (f_high*chord_high)[1:]])
        ok = f_low > 0.01
        best = chord_low[ok].argmin()
        self.mu_on, self.N_on = chord_low[ok][best], f_low[ok][best]
        ok = f_high > 0.01
        best = chord_high[ok].argmin()
        self.mu_end, self.N_end = chord_high[ok][best], 1 + f_high[ok][best]

    def number(self, mu):
        return self.N[np.argmin(self.E - mu*self.N)]


solvers = {"LDA": make_solver("lda,vwn"), "PBE": make_solver("pbe,pbe")}
curves = {name: Curve(solve) for name, solve in solvers.items()}
pbe, pbe_curve = solvers["PBE"], curves["PBE"]
for curve in curves.values():
    assert curve.mu_on < -I                      # charging starts too early
    assert -I < curve.eps_one < curve.mu_end < 0  # narrower plateau
    rising = curve.low_eps[curve.low_f > curve.N_on]
    assert np.all(np.diff(rising) > 0)           # convex above the onset

# exact exchange removes the self-interaction and the curvature
hf = make_solver("hf")
hf_one, hf_half = hf(1.0)[0], hf(0.5)[0]
assert abs(hf_one - E1) < 1e-4 and abs(hf_half - hf_one/2) < 1e-6

# slope of the total energy equals the eigenvalue
slope = (pbe(0.62)[0] - pbe(0.58)[0])/0.04
eps_06 = pbe(0.6)[1]
assert abs(slope - eps_06) < 2e-4

# minimum of E - mu*N, found from energies only, against eigenvalue = mu
mus = [-20, -15, -12, -10, -8, -5, -1]
table = []
for mu in mus:
    exact = int(np.argmin(levels - mu/EV*np.arange(5)))
    found = pbe_curve.number(mu/EV)
    frontier = None
    if min(abs(found - whole) for whole in (0, 1)) > 2e-3:
        up, down = min(found, 1.0), max(found - 1, 0.0)
        frontier = pbe(up, down)[1 if down == 0 else 2]*EV
        assert abs(frontier - mu) < 0.05         # spline slope error
    table.append((mu, exact, found, curves["LDA"].number(mu/EV), frontier))
by_mu = {row[0]: row for row in table}
assert all(by_mu[mu][1] == 1 for mu in (-12, -10, -8, -5, -1))
assert all(by_mu[mu][4] is not None for mu in (-12, -10, -8, -1))
assert by_mu[-5][2] == 1, (by_mu[-5], pbe_curve.mu_end*EV)

# one spin fills first: other ways of sharing the charge cost energy
for number in (0.3, 0.6, 1.0):
    for share in (0.5, 0.9):
        assert pbe(number)[0] < pbe(share*number, (1-share)*number)[0]
N_high = by_mu[-1][2]
assert pbe(1.0, N_high - 1)[0] < pbe(N_high/2, N_high/2)[0]

# equal spin occupations: slope at N = 1 is continuous
e_minus, e_mid, e_plus = (pbe(n/2, n/2) for n in (0.99, 1.0, 1.01))
kink = (e_plus[0] - 2*e_mid[0] + e_minus[0])/0.01
assert abs(kink)*EV < 0.3

# worked point and convergence in basis and grid
N10 = by_mu[-10][2]
E10 = pbe(N10)[0]
gain = (pbe_curve.E_one + 10/EV) - (E10 + 10/EV*N10)
assert gain > 0
E_half = pbe(0.5)[0]
bend = pbe_curve.E_one/2 - E_half
assert bend > 0
big = make_solver("pbe,pbe", lowest=0.006, ratio=1.9, count=20, radial=150)
shift_low = (big(N10)[1] - pbe(N10)[1])*EV
shift_one = (big(1.0)[1] - pbe_curve.eps_one)*EV
shift_high = (big(1.0, N_high-1)[2] - pbe(1.0, N_high-1)[2])*EV
assert max(abs(shift_low), abs(shift_one)) < 0.01 and abs(shift_high) < 0.03

mu10 = -10/EV
log_p0 = -((mu10 + I)/kT + log(2))/log(10)
log_p2 = ((mu10 + A)/kT - log(2))/log(10)
recoil = I*EV*const.m_e/(const.m_e + const.m_p)

print(f"exact E(1) = {E1*EV:.4f} eV")
print(f"correlated E(2) = {E2*EV:.4f} eV")
print(f"E(2) shift, order 5 to 6 = {(E2-E2_small)*EV:.5f} eV")
print(f"E(2) full CI, aug-cc-pVQZ = {E2_fci*EV:.4f} eV")
print(f"E(3)-E(2) full CI, aug-cc-pVTZ = {(E3_tz-E2_tz)*EV:.3f} eV")
print(f"ionisation energy I = {I*EV:.4f} eV")
print(f"affinity A = {A*EV:.4f} eV")
print(f"exact plateau width I-A = {(I-A)*EV:.3f} eV")
print(f"kT at 300 K = {kT*EV:.5f} eV")
print(f"thermal N at mu=-I: {N_at_I:.4f}; at mu=-A: {N_at_A:.4f}")
print(f"log10 P(0)/P(1), mu=-10 eV, 300 K = {log_p0:.1f}")
print(f"log10 P(2)/P(1), mu=-10 eV, 300 K = {log_p2:.1f}")
print(f"proton recoil lowers I by {recoil*1000:.2f} meV")
print(f"frozen 1s: J = {J:.4f} hartree, C = {C:.4f} hartree")
print(f"frozen 1s onset: N = {frozen_on:.3f}, mu = {search.fun*EV:.2f} eV")
for name, curve in curves.items():
    print(f"{name} E(1) = {curve.E_one*EV:.3f} eV")
    print(f"{name} onset: mu = {curve.mu_on*EV:.2f} eV, N = {curve.N_on:.2f}")
    print(f"{name} plateau start = {curve.eps_one*EV:.2f} eV")
    print(f"{name} plateau end = {curve.mu_end*EV:.2f} eV")
    print(f"{name} N just above plateau end = {curve.N_end:.2f}")
    print(f"{name} plateau width = {(curve.mu_end-curve.eps_one)*EV:.2f} eV")
print(f"PBE E(0.5) = {E_half*EV:.3f} eV")
print(f"PBE E(0.5) below its straight line by {bend*EV:.3f} eV")
print(f"HF E(0.5) minus E(1)/2 = {(hf_half-hf_one/2)*EV:.1e} eV")
print(f"PBE N=0.6: slope {slope*EV:.3f}, eigenvalue {eps_06*EV:.3f} eV")
print("mu (eV) | N exact | N PBE | N LDA | PBE frontier level (eV)")
for mu, exact, found, lda_found, frontier in table:
    level = "integer" if frontier is None else f"{frontier:.2f}"
    print(f"{mu:4d} | {exact} | {found:.2f} | {lda_found:.2f} | {level}")
print(f"PBE mu=-10 eV: N = {N10:.3f}, E(N) = {E10*EV:.3f} eV")
print(f"PBE mu=-10 eV: Omega below its N=1 value by {gain*EV:.3f} eV")
print(f"unpolarised PBE level at N=1 = {e_mid[1]*EV:.2f} eV")
print(f"unpolarised slope change between halves of N=0.99 to 1.01 = {kink*EV:.3f} eV")
print(f"basis+grid shift of level, mu=-10 case = {shift_low:.5f} eV")
print(f"basis+grid shift of level, N=1 = {shift_one:.5f} eV")
print(f"basis+grid shift of level, mu=-1 case = {shift_high:.5f} eV")
print("done: every assertion held")
```

It prints:

```
exact E(1) = -13.6057 eV
correlated E(2) = -14.3606 eV
E(2) shift, order 5 to 6 = -0.00103 eV
E(2) full CI, aug-cc-pVQZ = -14.3442 eV
E(3)-E(2) full CI, aug-cc-pVTZ = 6.357 eV
ionisation energy I = 13.6057 eV
affinity A = 0.7549 eV
exact plateau width I-A = 12.851 eV
kT at 300 K = 0.02585 eV
thermal N at mu=-I: 0.6667; at mu=-A: 1.3333
log10 P(0)/P(1), mu=-10 eV, 300 K = -60.9
log10 P(2)/P(1), mu=-10 eV, 300 K = -155.6
proton recoil lowers I by 7.41 meV
frozen 1s: J = 0.3125 hartree, C = 0.2680 hartree
frozen 1s onset: N = 0.153, mu = -16.21 eV
LDA E(1) = -13.025 eV
LDA onset: mu = -16.82 eV, N = 0.16
LDA plateau start = -7.32 eV
LDA plateau end = -3.47 eV
LDA N just above plateau end = 1.06
LDA plateau width = 3.85 eV
PBE E(1) = -13.605 eV
PBE onset: mu = -17.73 eV, N = 0.15
PBE plateau start = -7.59 eV
PBE plateau end = -2.52 eV
PBE N just above plateau end = 1.18
PBE plateau width = 5.08 eV
PBE E(0.5) = -8.251 eV
PBE E(0.5) below its straight line by 1.448 eV
HF E(0.5) minus E(1)/2 = -5.3e-15 eV
PBE N=0.6: slope -12.614, eigenvalue -12.614 eV
mu (eV) | N exact | N PBE | N LDA | PBE frontier level (eV)
 -20 | 0 | 0.00 | 0.00 | integer
 -15 | 0 | 0.41 | 0.36 | -15.00
 -12 | 1 | 0.65 | 0.61 | -12.00
 -10 | 1 | 0.80 | 0.77 | -10.00
  -8 | 1 | 0.97 | 0.94 | -8.00
  -5 | 1 | 1.00 | 1.00 | integer
  -1 | 1 | 1.46 | 1.47 | -1.00
PBE mu=-10 eV: N = 0.804, E(N) = -11.886 eV
PBE mu=-10 eV: Omega below its N=1 value by 0.237 eV
unpolarised PBE level at N=1 = -6.49 eV
unpolarised slope change between halves of N=0.99 to 1.01 = 0.114 eV
basis+grid shift of level, mu=-10 case = 0.00002 eV
basis+grid shift of level, N=1 = -0.00002 eV
basis+grid shift of level, mu=-1 case = 0.00001 eV
done: every assertion held
```
